# Improper strain coupling: elastic step and first-order criterion

## Statement

A uniform order parameter $Q$ is coupled to one strain $e$ through $eQ^2$. The free energy per unit reference volume, measured from the undistorted crystal, is

$$F(Q,e)=\frac{A}{2}Q^2+\frac{b}{4}Q^4+\frac{c}{6}Q^6+\lambda eQ^2+\frac{C_0}{2}e^2,\qquad A=\alpha(T-T_c).$$

The premises are:

- $\alpha>0$, $C_0>0$, $c\ge 0$ and $\lambda\neq0$. The coefficients $\alpha,b,c,\lambda,C_0$ do not depend on temperature.
- Terms beyond those written are dropped, and $Q$ and $e$ are uniform and free of fluctuations.
- $Q$ is dimensionless, so $A,b,c,\lambda$ and $C_0$ are energy densities.
- The stress conjugate to $e$ is $\sigma=\partial F/\partial e$. The stiffness $C=(d\sigma/de)_T$ is static: $Q$ stays at its local minimum while $e$ changes.

Define

$$b^*=b-\frac{2\lambda^2}{C_0}.$$

**Result 1, order of the transition.** At zero stress the strain is $e=-\lambda Q^2/C_0$, and $b^*$ replaces $b$ as the quartic coefficient.

- If $b^*>0$, or if $b^*=0$ and $c>0$, the transition is continuous and lies at $T_c$.
- If $b^*<0$ and $c>0$, it is of first order. It lies at
$$T_1=T_c+\frac{3b^{*2}}{16\,\alpha c},$$
where $Q^2$ jumps from zero to $Q_1^2=-3b^*/(4c)$.

**Result 2, stiffness.** Above the transition temperature $C=C_0$. Below it, at zero stress,

$$C=C_0-\frac{2\lambda^2}{b+2cQ^2}=C_0\,\frac{b^*+2cQ^2}{b+2cQ^2}.$$

For $b^*>0$ the stiffness therefore drops at $T_c$ by the finite step $2\lambda^2/b$. For $c=0$ this drop keeps the same value at all temperatures below $T_c$.

**Result 3, role of the constraint.** The quartic coefficient is $b^*$ at any fixed stress and $b$ at any fixed strain. If $b>0>b^*$ and $c>0$, the transition is of first order at fixed stress and continuous at fixed strain.

## Proof of the first-order criterion

### Elimination of the strain

Write $x=Q^2\ge0$. At zero stress,

$$0=\frac{\partial F}{\partial e}=\lambda x+C_0e\quad\Rightarrow\quad e=-\frac{\lambda x}{C_0}.$$

Because $C_0>0$, this is the unique minimum of $F$ over $e$ at given $Q$. Global minima of $F$ in both variables thus correspond to global minima of the function that remains after substitution. The two strain terms become

$$\lambda ex+\frac{C_0}{2}e^2=-\frac{\lambda^2x^2}{C_0}+\frac{\lambda^2x^2}{2C_0}=-\frac{\lambda^2x^2}{2C_0}=-\frac14\,\frac{2\lambda^2}{C_0}\,x^2 .$$

Adding this to $bx^2/4$ gives

$$F^*(x)=\frac{A}{2}x+\frac{b^*}{4}x^2+\frac{c}{6}x^3 .$$

The relaxed strain lowers the quartic coefficient for either sign of $\lambda$, since $\lambda$ enters squared. The sign of $\lambda$ fixes the sign of the spontaneous strain.

A minimum with $x>0$ satisfies $dF^*/dx=0$, that is,

$$A+b^*x+cx^2=0. \tag{1}$$

### Case $b^*\ge0$

Let $b^*>0$, or $b^*=0$ with $c>0$. For $A\ge0$ no term of $F^*$ is negative, and $F^*$ is positive for $x>0$. The minimum is $x=0$.

For $A<0$ the derivative of $F^*$ is negative at $x=0$. The left side of (1) increases with $x$ and passes through zero once, so there is one minimum. As $A\to0$ from below, its position tends to zero: $x=-A/b^*$ for $c=0$, $x=\sqrt{-A/c}$ for $b^*=0$, and for $b^*,c>0$ equation (1) gives $0<x<-A/b^*$. The order parameter grows continuously from zero at $A=0$, hence at $T_c$.

### Case $b^*<0$

With $c=0$ the function $F^*$ would fall without bound at large $x$, so $c>0$ is required. Set

$$x_1=-\frac{3b^*}{4c}>0,\qquad A_1=\frac{3b^{*2}}{16c}.$$

Then

$$F^*(x)=\frac{A-A_1}{2}\,x+\frac{c}{6}\,x\,(x-x_1)^2. \tag{2}$$

To verify (2), expand its last term. The coefficient of $x^2$ is $-cx_1/3=b^*/4$. The coefficient of $x$ is $cx_1^2/6=3b^{*2}/(32c)=A_1/2$, which cancels the $-A_1/2$ of the first term.

Equation (2) settles the order of the transition:

- For $A>A_1$, $F^*>0$ at every $x>0$, and the minimum is $x=0$.
- For $A=A_1$, $F^*$ vanishes at $x=0$ and at $x=x_1$ and is positive elsewhere. Two phases coexist.
- For $A<A_1$, $F^*(x_1)=(A-A_1)x_1/2<0$, and the minimum has $x>0$.

The ordered minimum is the larger root of (1),

$$x_+=\frac{-b^*+\sqrt{b^{*2}-4Ac}}{2c}, \tag{3}$$

which equals $x_1$ at $A=A_1$ and grows as $A$ decreases. On cooling through $A_1$ the order parameter therefore jumps from zero to $Q_1=\sqrt{x_1}$. From $A_1=\alpha(T_1-T_c)$ follows the stated $T_1$.

The entropy density relative to the undistorted crystal is $-dF^*/dT=-\alpha x/2$ at a minimum, because $F^*$ is stationary in $x$ there (or $x=0$ is constant). At $T_1$ the ordered phase has an entropy density lower by $\alpha x_1/2$. The transition has the latent heat $T_1\alpha x_1/2$ per unit reference volume, which confirms that it is of first order.

This proves Result 1.

## Proof of the stiffness formula

### Phase without order

At $Q=0$ the curvature of $F$ in $Q$ at fixed $e$ is $A+2\lambda e$. Above the transition temperature $A>0$, so the curvature stays positive for sufficiently small $e$. The minimum remains at $Q=0$ while the crystal is strained, the stress is $\sigma=C_0e$, and $C=C_0$.

### Phase with order

At fixed $e$ the condition $\partial F/\partial Q=0$ with $Q\ne0$ reads

$$A+2\lambda e+bx+cx^2=0. \tag{4}$$

The curvature at such a point follows by use of (4):

$$\frac{\partial^2F}{\partial Q^2}=A+2\lambda e+3bx+5cx^2=2x\,(b+2cx). \tag{5}$$

The order parameter is at a fixed-strain minimum if $b+2cx>0$. At zero stress this holds in the ordered phase. For $c>0$, equation (3), which solves (1) for either sign of $b^*$, gives

$$b^*+2cx=\sqrt{b^{*2}-4Ac}>0, \tag{6}$$

and for $c=0$ the left side is $b^*>0$. The square root is positive because $A<0$ below a continuous transition, while below a first-order one $A\le A_1=3b^{*2}/(16c)<b^{*2}/(4c)$. Since $b=b^*+2\lambda^2/C_0$ exceeds $b^*$, the sum $b+2cx$ is positive too.

Now change the strain slightly. Differentiation of (4) gives

$$2\lambda+(b+2cx)\frac{dx}{de}=0\quad\Rightarrow\quad\frac{dx}{de}=-\frac{2\lambda}{b+2cx}.$$

The stress is $\sigma=C_0e+\lambda x$, so

$$C=C_0+\lambda\frac{dx}{de}=C_0-\frac{2\lambda^2}{b+2cx}. \tag{7}$$

With $C_0b-2\lambda^2=C_0b^*$ this becomes the quotient in Result 2. Since $C_0>0$ and $b+2cx>0$, the sign of $C$ is that of $b^*+2cx$, which is positive in the ordered phase at zero stress, as shown above.

### Consequences

1. **Continuous transition.** For $b^*>0$, $x\to0$ as $T\to T_c$ from below. The drop tends to $2\lambda^2/b$ and the stiffness to $C_0b^*/b$, which is positive. The step is finite although $Q$ itself vanishes there: the coupling $2\lambda Q$ between small changes of $e$ and $Q$ vanishes, but the square of this coupling and the curvature (5) vanish in the same proportion.
2. **Boundary case.** For $b^*=0$ and $c>0$ the drop tends to $2\lambda^2/b=C_0$. The stiffness just below $T_c$ tends to zero.
3. **First-order transition.** At $T_1$, $2cx_1=-3b^*/2$, so $b^*+2cx_1=|b^*|/2$. The stiffness of the ordered phase there is
$$C_1=C_0\,\frac{|b^*|}{2b+3|b^*|}. \tag{8}$$
4. **Limit of the ordered phase on heating.** For $b^*<0$ the ordered local minimum exists up to $A=b^{*2}/(4c)$, where the root in (6) vanishes. There $C\to0$.
5. **Recovery on cooling.** For $c>0$, $x$ grows as $T$ falls, so the drop in (7) shrinks.

## Proof for fixed stress and fixed strain

At fixed stress the function to be minimised is $F-\sigma e$. Its minimum over $e$ lies at $e=(\sigma-\lambda x)/C_0$, and the terms containing $e$ become

$$-\frac{(\sigma-\lambda x)^2}{2C_0}=-\frac{\sigma^2}{2C_0}+\frac{\lambda\sigma}{C_0}x-\frac{\lambda^2}{2C_0}x^2 .$$

The first term is independent of $Q$. The second changes $A$ into $A+2\lambda\sigma/C_0$, and the third changes $b$ into $b^*$ as before. The analysis of $F^*$ carries over with the shifted $A$, so the stress moves the transition temperature by

$$\Delta T=-\frac{2\lambda\sigma}{\alpha C_0} \tag{9}$$

and leaves its order unchanged.

The compliance provides a check of (7). At fixed stress, $A+2\lambda\sigma/C_0+b^*x+cx^2=0$ gives $dx/d\sigma=-2\lambda/[C_0(b^*+2cx)]$, and therefore

$$\frac{de}{d\sigma}=\frac1{C_0}-\frac{\lambda}{C_0}\frac{dx}{d\sigma}=\frac1{C_0}+\frac{2\lambda^2}{C_0^2\,(b^*+2cx)} .$$

This is the reciprocal of (7): bringing both terms to a common denominator gives $(b+2cx)/[C_0(b^*+2cx)]$.

At fixed strain, $C_0e^2/2$ is a constant and $\lambda ex$ changes $A$ into $A+2\lambda e$. The quartic coefficient remains $b$. For $b>0$ the argument of the case $b^*\ge0$ applies with $b$ in place of $b^*$, and the transition is continuous. This proves Result 3.

## An oxygen shuffle in a fluorite-type oxide

The result is now applied to a model of a uniform zirconium dioxide crystal that is free to strain. Its undistorted phase is assumed to be cubic fluorite with lattice parameter $a$ and a cation at the origin. The oxygen atoms sit at $\frac a2(i+\frac12,\,j+\frac12,\,k+\frac12)$ with integers $i,j,k$.

The order parameter is a shuffle of the oxygen columns along $z$,

$$u_z=(-1)^{i+j}\,u_0\,Q,$$

with a reference length $u_0$. The two equivalent patterns along $x$ and $y$ are taken to be absent.

**Odd powers of $Q$ are forbidden.** The lattice translation $\frac a2(1,0,1)$ raises $i$ by one and leaves $j$ unchanged, so it maps $Q$ to $-Q$. A uniform strain is unchanged by a translation. Hence $eQ$ and all other terms odd in $Q$ are absent, and $eQ^2$ is the lowest coupling.

**Which strains couple.** The mirror $x\to-x$ replaces $i$ by $-i-1$ and maps $Q$ to $-Q$. It preserves $Q^2$ and reverses $\varepsilon_{xy}$ and $\varepsilon_{xz}$. The mirror $y\to-y$ likewise reverses $\varepsilon_{yz}$. The fourfold rotation about $z$ also preserves $Q^2$ and reverses $\eta=\varepsilon_{xx}-\varepsilon_{yy}$. None of these four strains can multiply $Q^2$ linearly. Two remain, the volume strain $v$ and the tetragonal strain $e$:

$$\varepsilon_{xx}=\frac v3-\frac e2+\frac\eta2,\qquad \varepsilon_{yy}=\frac v3-\frac e2-\frac\eta2,\qquad \varepsilon_{zz}=\frac v3+e .$$

**Elastic energy.** Inserting these strains into the cubic elastic energy of the normal strains gives

$$\frac{C_{11}}2\left(\varepsilon_{xx}^2+\varepsilon_{yy}^2+\varepsilon_{zz}^2\right)+C_{12}\left(\varepsilon_{xx}\varepsilon_{yy}+\varepsilon_{yy}\varepsilon_{zz}+\varepsilon_{zz}\varepsilon_{xx}\right)=\frac K2v^2+\frac{C_0}2e^2+\frac{C_{11}-C_{12}}4\eta^2,$$

$$K=\frac{C_{11}+2C_{12}}3,\qquad C_0=\frac32\,(C_{11}-C_{12}).$$

There are no cross terms. The shear strains add $2C_{44}(\varepsilon_{xy}^2+\varepsilon_{yz}^2+\varepsilon_{zx}^2)$. For $C_{11}>C_{12}$ and $C_{44}>0$, the four uncoupled strains are zero when their conjugate stresses vanish.

**Volume strain.** Let $b_V$ be the quartic coefficient at $v=e=0$ and $\lambda_v vQ^2$ the volume coupling. At zero pressure and $K>0$, minimisation gives $v=-\lambda_vQ^2/K$. By the same algebra as for $e$, it leaves

$$b=b_V-\frac{2\lambda_v^2}{K}.$$

With this $b$ the model has the form of $F(Q,e)$ stated at the outset. The stiffness $C$ then refers to zero pressure. The stress conjugate to $e$ is $\sigma=\sigma_{zz}-\frac12(\sigma_{xx}+\sigma_{yy})$, with $\sigma_{xx}+\sigma_{yy}+\sigma_{zz}=0$.

## Numerical illustration

All parameters of the model oxide are assumed:

| Parameter | Assumed value |
|---|---|
| $C_{11}$ | 400 GPa |
| $C_{12}$ | 100 GPa |
| $\lambda$ | −15 GPa |
| $b$, at zero pressure | 0.5 GPa |
| $c$ | 1.5 GPa |
| $\alpha$ | 1 MPa/K |
| $u_0$ | 0.4 Å |

**Order of the transition.** The tetragonal stiffness of the cubic phase is $C_0=$ 450 GPa. The coupling lowers the quartic coefficient by $2\lambda^2/C_0=$ 1.00 GPa, to $b^*=$ −0.500 GPa. It is negative, so the transition at zero stress is of first order. Equivalently, $|\lambda|$ exceeds the threshold $\sqrt{bC_0/2}=$ 10.6 GPa. Since $b>0$, the same model has a continuous transition when $e$ is held fixed.

**Jump at the transition.** The transition lies $T_1-T_c=$ 31.2 K above $T_c$. There $Q^2$ jumps to 0.250, which is an oxygen displacement of 0.200 Å. The spontaneous tetragonal strain is $e=-\lambda Q_1^2/C_0=$ 0.833 %, an elongation along $z$ relative to $x$ and $y$ because $\lambda<0$.

**Elastic step.** On cooling through $T_1$ the stiffness falls by

$$\frac{2\lambda^2}{b+2cQ_1^2}=$$

360 GPa, from 450 GPa to $C_1=$ 90.0 GPa. The expression without the sixth-order term, $2\lambda^2/b=$ 900 GPa, exceeds $C_0$ and would make the stiffness negative. The term $2cQ_1^2$ keeps the ordered phase stable.

**Effect of stress.** A conjugate stress of $\sigma=$ 0.1 GPa at zero pressure shifts the transition by $\Delta T=$ 6.67 K according to (9). The shift is upward, because this stress favours the positive tetragonal strain $e$ that accompanies the shuffle.